# Sancho-Rubio decimation for a lead surface Green function

Take a one-band lead at an energy 0.1 eV above its band bottom, and give the energy a small imaginary part \(\eta\). When \(\eta\) is lowered a thousandfold, from \(10^{-3}\) to \(10^{-6}\) eV, Sancho-Rubio decimation needs 25 steps instead of 15. A plain iteration that adds one layer at a time already needs 10286 layers at \(\eta=10^{-3}\) eV to bring the relative error of the surface Green function down to \(10^{-10}\). Why does a thousandfold sharper energy cost ten more steps?

## Two steps by hand

The lead is a half-infinite chain of sites \(j=0,1,2,\dots\) with site energy \(e_0\) and real hopping \(t\) between neighbours. Site 0 is the surface. The algebra is in atomic units. With \(z=E+i\eta\), \(\eta>0\), and \(x=z-e_0\), the first column \(G_j\) of the retarded Green function \((z-H)^{-1}\) obeys

\[
xG_0=1+tG_1,\qquad xG_j=tG_{j-1}+tG_{j+1}\quad(j\ge1).
\]

We want \(g=G_0\). The odd sites can be removed at once, because each is coupled only to even ones: \(G_1=(t/x)(G_0+G_2)\), \(G_3=(t/x)(G_2+G_4)\), and so on. Inserting these in the equations for sites 0 and 2 gives

\[
\Big(x-\frac{t^2}{x}\Big)G_0=1+\frac{t^2}{x}G_2,\qquad
\Big(x-\frac{2t^2}{x}\Big)G_2=\frac{t^2}{x}(G_0+G_4).
\]

This is again a chain, with twice the spacing and hopping \(t_1=t^2/x\). An inner site has lost two neighbours and has \(x_1=x-2t^2/x\). The surface site has lost one, so its energy must be stored separately.

If we stop here and drop \(t_1\), the estimate is \(1/(x-t^2/x)\), the end-site Green function of a two-site chain. A second step subtracts \(t_1^2/x_1\) from the surface term:

\[
x-\frac{t^2}{x}-\frac{t^4}{x(x^2-2t^2)}
=\frac{(x^2-t^2)(x^2-2t^2)-t^4}{x(x^2-2t^2)}
=\frac{x^4-3x^2t^2+t^4}{x^3-2xt^2}.
\]

The numerator is the determinant of \(z-H\) for four sites and the denominator that for three. Their ratio is the inverse end-site Green function of a four-site chain. Two steps have produced four sites.

## The general algorithm

Let each layer have a Hermitian block \(H_{00}\), and let \(H_{01}\) couple it to the next layer inward. At some stage the equations read

\[
(z-\varepsilon_s)G_0=1+\alpha G_1,\qquad
(z-\varepsilon)G_j=\beta G_{j-1}+\alpha G_{j+1},
\]

starting from \(\varepsilon_s=\varepsilon=H_{00}\), \(\alpha=H_{01}\), \(\beta=H_{01}^\dagger\). With \(\mathcal G=(z-\varepsilon)^{-1}\), an odd layer has \(G_j=\mathcal G(\beta G_{j-1}+\alpha G_{j+1})\). Substitution in the even equations, keeping the order of the matrices, gives

\[
\begin{aligned}
\varepsilon_s&\to\varepsilon_s+\alpha\mathcal G\beta, &
\varepsilon&\to\varepsilon+\alpha\mathcal G\beta+\beta\mathcal G\alpha,\\
\alpha&\to\alpha\mathcal G\alpha, & \beta&\to\beta\mathcal G\beta.
\end{aligned}
\]

All right-hand sides use the old values. In Python, with `np` for numpy:

```
def surface_g(z, H00, H01, delta, max_steps=200):
    one = np.eye(len(H00))
    es = H00.astype(complex)
    eb = H00.astype(complex)
    a = H01.astype(complex)
    b = H01.conj().T.astype(complex)
    n = 0
    while (max(abs(a).max(), abs(b).max()) > delta
           and n < max_steps):
        G = np.linalg.inv(z*one - eb)
        aGb, bGa = a @ G @ b, b @ G @ a
        es = es + aGb
        eb = eb + aGb + bGa
        a, b = a @ G @ a, b @ G @ b
        n += 1
    return np.linalg.inv(z*one - es), n
```

A return with `n` equal to `max_steps` should be treated as a failure unless the couplings are below `delta`.

After \(n\) steps the surviving layers are \(0,N,2N,\dots\) with \(N=2^n\). Layers \(1\) to \(N-1\) have been eliminated from the surface equation, and layer \(N\) enters it only through \(\alpha G_N\). Dropping that term is the same as setting \(G_N=0\) in the original equations, which cuts the lead after layer \(N-1\). In exact arithmetic the estimate \((z-\varepsilon_s)^{-1}\) is therefore the surface Green function of a stack of \(N\) layers.

The inverses exist for \(\eta>0\). Eliminating Hermitian layers adds to \(\varepsilon\) a term \(V(z-H')^{-1}V^\dagger\), whose anti-Hermitian part is not positive, so the imaginary part of \(u^\dagger(z-\varepsilon)u\) is at least \(\eta\,u^\dagger u\) for every vector \(u\).

## The analytic chain

For the chain, the inner equation has solutions \(\lambda^j\) with

\[
\lambda+\frac1\lambda=\frac xt .
\]

The two roots have product 1. Neither has modulus 1 when \(\eta>0\), since that would make \(x\) real. The column \(G_j\) of a resolvent is square-summable, so \(G_j=g\lambda^j\) with \(|\lambda|<1\). The surface equation then gives \(g=1/(x-t\lambda)\), and since \(x-t\lambda=t/\lambda\),

\[
g=\frac{\lambda}{t}
=\frac{x-\sqrt{x-2|t|}\,\sqrt{x+2|t|}}{2t^2}.
\]

With principal square roots this is the right branch. It tends to \(1/x\) at large \(|x|\), and the two roots cannot meet in the upper half plane, because they coincide only at \(x=\pm2|t|\).

An independent check uses the standing waves \(\sqrt{2/\pi}\,\sin[k(j+1)]\), with energies \(e_0+2t\cos k\):

\[
g=\frac2\pi\int_0^\pi\frac{\sin^2k}{x-2t\cos k}\,dk .
\]

For numbers, take \(|t|=2.177\) eV with \(t<0\) and \(e_0=2|t|\), so that the band runs from 0 to 8.709 eV. At \(E=0.1\) eV and \(\eta=0.05\) eV, a 4000-point sum for the integral agrees with the closed form, \(-0.42529-0.09552i\) eV\(^{-1}\), to \(1.4\times10^{-17}\) eV\(^{-1}\).

## How the effective hopping dies

Write \(\lambda=e^{-\theta}\) with \(\theta=\kappa+i\varphi\) and \(\kappa>0\), so \(x=2t\cosh\theta\). Let \(x_n=z-\varepsilon\) and \(\alpha_n\) be the values after \(n\) steps. The claim is

\[
\alpha_n=\frac{t\sinh\theta}{\sinh N\theta},\qquad x_n=2\alpha_n\cosh N\theta .
\]

It holds for \(N=1\). If it holds at \(n\), the next hopping is

\[
\alpha_{n+1}=\frac{\alpha_n^2}{x_n}=\frac{\alpha_n}{2\cosh N\theta}
=\frac{t\sinh\theta}{\sinh2N\theta},
\]

and the next inner term is

\[
x_{n+1}=x_n-\frac{2\alpha_n^2}{x_n}
=\alpha_n\frac{2\cosh^2N\theta-1}{\cosh N\theta}
=2\alpha_{n+1}\cosh2N\theta .
\]

The angle doubles at each step.

The loop stops when \(|\alpha_n|\le\delta\), that is, when \(|\sinh N\theta|\ge s/(2\delta)\) with \(s=|2t\sinh\theta|\). From

\[
|\sinh N\theta|^2=\sinh^2N\kappa+\sin^2N\varphi
\]

it follows that \(\sinh N\kappa\le|\sinh N\theta|\le\cosh N\kappa\). Stopping is therefore impossible before \(N\kappa=\operatorname{arcosh}(s/2\delta)\) and certain from \(N\kappa=\operatorname{arsinh}(s/2\delta)\) on. The oscillating phase cannot make the hopping small by accident. For \(\delta\ll s\) both limits approach \(\ln(s/\delta)\), so

\[
n=\left\lceil\log_2\frac{\ln(s/\delta)}{\kappa}\right\rceil ,
\]

apart from the rare case in which a power of two falls between the two limits.

## Inside the band: one step per halving

The imaginary part of \(x=2t\cosh(\kappa+i\varphi)\) is \(\eta=2t\sinh\kappa\sin\varphi\). Hence \(\sinh\kappa=\eta/(2|t\sin\varphi|)\). At fixed \(E\) inside the band, \(|\varphi|\to k\) as \(\eta\to0\), where \(E=e_0+2t\cos k\). Let \(v=|dE/dk|=2|t\sin k|\), an energy because \(k\) is counted in radians per site. Then

\[
\kappa\to\frac{\eta}{v},\qquad s\to v,\qquad
n=\left\lceil\log_2\!\left[\frac v\eta\ln\frac v\delta\right]\right\rceil .
\]

At fixed \(E\) and \(\delta\), the expression before rounding up is \(\log_2(1/\eta)\) plus a constant. Physically, the imaginary energy damps a wave over \(v/\eta\) sites. The stack must be longer than that by the factor \(\ln(v/\delta)\), and its length doubles at every step.

In the example \(k=0.2147\), \(v=0.9278\) eV and \(\delta=10^{-10}\) eV, so \(\ln(v/\delta)=22.95\). For \(\eta=10^{-6}\) eV the bracket is \(9.278\times10^5\times22.95=2.13\times10^7\). Its base-2 logarithm is 24.3, which rounds up to 25. For \(\eta=10^{-3}\) eV the logarithm is 14.4, giving 15. The counts from actual runs are:

| \(\eta\) (eV) | steps run | law | relative error of \(g\) |
|---|---|---|---|
| \(10^{-2}\) | 12 | 12 | \(3.5\times10^{-16}\) |
| \(10^{-3}\) | 15 | 15 | \(6.1\times10^{-16}\) |
| \(10^{-4}\) | 18 | 18 | \(7.7\times10^{-15}\) |
| \(10^{-5}\) | 22 | 22 | \(8.4\times10^{-14}\) |
| \(10^{-6}\) | 25 | 25 | \(5.6\times10^{-14}\) |
| \(10^{-7}\) | 28 | 28 | \(9.7\times10^{-14}\) |

The error is relative to the analytic \(g\) at the same \(\eta\). A decade costs \(\log_2 10=3.32\) steps, hence the increments of 3 and 4. In 13 successive halvings from \(10^{-3}\) eV, each halving added one step, from 15 to 28.

## Two different errors

The first error comes from cutting the lead. For \(N\) sites the amplitude vanishes at site \(N\), so \(G_j=C\sinh[(N-j)\theta]\). Extending the inner equation to \(j=0\) with a fictitious site \(-1\) reproduces the surface equation if \(tG_{-1}=1\). This fixes \(C=1/[t\sinh(N+1)\theta]\), and the end-site function \(g_N\) is

\[
g_N=\frac{\sinh N\theta}{t\sinh(N+1)\theta}
=\frac\lambda t\,\frac{1-\lambda^{2N}}{1-\lambda^{2N+2}} .
\]

Subtracting \(g=\lambda/t\) gives

\[
g_N-g=-\frac{\lambda}{t}\,\frac{\lambda^{2N}(1-\lambda^2)}{1-\lambda^{2N+2}} .
\]

Near convergence, in the band and at small \(\eta\), \(|1-\lambda^2|\approx v/|t|\) and \(|\alpha_n|\approx v|\lambda|^N\). Hence \(|g_N-g|\approx|\alpha_n|^2/(vt^2)\). At \(\eta=10^{-3}\) eV, 13 steps leave \(|\alpha_n|=1.358\times10^{-4}\) eV. The estimate is \(4.20\times10^{-9}\) eV\(^{-1}\) and the actual error \(4.19\times10^{-9}\) eV\(^{-1}\). Because the error is quadratic in the hopping, the threshold \(10^{-10}\) eV is stricter than double precision needs. Raising it to \(10^{-5}\) eV would halve the logarithm and save about one step, at the price of a truncation error of up to about \(2\times10^{-11}\) eV\(^{-1}\).

The same formula explains the plain iteration \(g\to1/(x-t^2g)\), started from \(1/x\). It adds one site per pass, and its relative error is about \((v/|t|)e^{-2N\eta/v}\). Setting this to \(10^{-10}\) at \(\eta=10^{-3}\) eV gives \(N\approx1.03\times10^4\), in agreement with the 10286 layers found. Decimation reaches the same accuracy in 14 steps, since \(2^{13}<10286<2^{14}\).

The second error is the use of a finite \(\eta\) when the limit \(\eta\to0^+\) is wanted. Differentiating \(t^2g^2-xg+1=0\) with respect to \(x\) gives \(g'=g/(2t^2g-x)\). The denominator has modulus \(v\) in the band as \(\eta\to0\), so the relative shift of \(g\) is \(\eta/v\) to first order. At \(\eta=10^{-6}\) eV both the formula and the calculation give \(1.078\times10^{-6}\). Halving this bias costs one more step.

## Band edge and gap

At the lower edge \(E=0\), \(x=2t+i\eta\) and \(\cosh\theta=1+i\eta/(2t)\). For small \(\theta\) this means \(\theta^2\approx i\eta/t\), whose square root has phase \(\pm\pi/4\). Therefore

\[
\kappa\approx\sqrt{\frac{\eta}{2|t|}},\qquad s\approx2\sqrt{|t|\eta} .
\]

The count now grows as \(\tfrac12\log_2(1/\eta)\), reduced slightly by the falling \(\ln(s/\delta)\). Over 16 halvings from \(10^{-2}\) eV the count rises from 9 to 17 at the edge, and from 12 to 28 at \(E=0.1\) eV.

In the gap, \(\kappa\) tends to a constant: waves decay without help from \(\eta\). At \(E=-0.1\) eV, \(\cosh\kappa=1+0.1/(2|t|)\) gives \(\kappa=0.214\). Then \(22.96/0.214\approx107\), whose base-2 logarithm is 6.7. The count is 7 at both ends of the same range of \(\eta\).

## Where digits are lost

Exact arithmetic hides a weakness. After \(m\) steps, with \(M=2^m\), the surface equation reads \(1/g=z-\varepsilon_s-\alpha_me^{-M\theta}\). A relative rounding error \(\epsilon\) in \(x_m/\alpha_m=2\cosh M\theta\) changes \(M\theta\) by \(\epsilon\coth M\theta\). Through the last term it therefore changes \(1/g\) by about \(|\alpha_me^{-M\theta}|\,\epsilon\,|\coth M\theta|\). Since \(|\alpha_m|\approx v/(2|\sinh M\theta|)\) and \(|\cosh M\theta|\le e^{M\kappa}\), this is at most about \(v\epsilon/(2|\sinh M\theta|^2)\). Digits are lost when \(Mk\) comes close to a multiple of \(\pi\) while \(M\kappa\) is still small.

Errors also pass from one step to the next. To allow for this we take \(\epsilon(\sum_m1/|\sinh2^m\theta|)^2\) as a rough upper estimate of the relative error; it is not derived here, only tested. For 300 energies between \(0.05|t|\) and \(3.95|t|\) at \(\eta=10^{-5}\) eV, the worst relative error was \(2.1\times10^{-10}\), and no error exceeded 0.19 of this estimate. All 300 step counts agreed with the formula. The error figures depend on the sampling: this grid misses the band centre, where the error can be much larger.

The exact band centre is the clearest bad case. There \(x=i\eta\), and the first step gives \(x_1=i\eta+2it^2/\eta\). The small term is a fraction \(\eta^2/(2t^2)\) of the large one, and rounding wipes out most of its digits. The largest term of the sum, the one with \(m=1\), is \(|t|/\eta\) and by itself gives \(\epsilon t^2/\eta^2\); the whole sum is about twice that term and gives four times as much. For \(\eta=10^{-6}|t|\) the largest term gives \(2.2\times10^{-4}\), and the actual relative error was \(3.7\times10^{-5}\), although the loop converged normally. The centre is not the only such energy. Any \(k=\pi p/2^m\) with integer \(p\) and small \(m\) suffers likewise: for a chain with \(t=1\) and the same \(\eta/|t|\) the relative error was about \(10^{-5}\) at \(k=\pi/4\) and about \(7\times10^{-6}\) at \(3\pi/8\), whereas at \(k=\pi/3\) it stayed below \(10^{-16}\).

The defining equation reveals the fault. Let \(F(g)=1/(x-t^2g)\). Since \(F'=t^2F^2\), which equals \(\lambda^2\) at the solution, an approximate \(\tilde g\) has residual

\[
\tilde g-F(\tilde g)\approx(1-\lambda^2)(\tilde g-g).
\]

At the centre \(\lambda^2\approx-1\), so the residual should be twice the error; the ratio found was 2.0000. The Newton step

\[
\tilde g\to\tilde g-\frac{\tilde g-F}{1-t^2F^2}
\]

removes the error: two steps brought it to \(2.2\times10^{-16}\). Near a band edge \(1-\lambda^2\) is small, and a small residual is weaker evidence.

## Leads with several orbitals

For matrix blocks, look for waves \(\phi\lambda^j\) with

\[
(z-H_{00})\phi=H_{01}\phi\lambda+H_{01}^\dagger\phi\lambda^{-1}.
\]

If the decaying solutions span the layer, define \(T\) by \(T\phi=\lambda\phi\) for each of them. Then \(G_1=TG_0\) and \(g=(z-H_{00}-H_{01}T)^{-1}\), a route without decimation.

For an open mode, \(\lambda=e^{ik(E+i\eta)}\) gives \(|\lambda|\approx e^{-\eta/v}\), with \(v\) the speed of that mode. The fastest open mode therefore decays most slowly. It sets \(\kappa\) and hence the count, which keeps the slope of one step per halving. Without time-reversal symmetry the inward and outward speeds can differ. Then \(\beta\) decays with the inward-moving modes (\(|\lambda|<1\)) and \(\alpha\) with the outward-moving ones (\(|\lambda|>1\)), and the fastest mode in either direction sets the count.

As a test take, in eV,

\[
H_{00}=\begin{pmatrix}-0.4&0.2&0.1i\\0.2&0.5&0.15\\-0.1i&0.15&0.2\end{pmatrix},\quad
H_{01}=\begin{pmatrix}-1&0.2&0\\0.1&-0.9&0.15\\0&-0.1&-1.1\end{pmatrix}
\]

at \(E=0.3\) eV. With \(\eta=0.01\) eV, four steps agree with direct inversion of 16 layers to \(7.2\times10^{-15}\) eV\(^{-1}\). With \(\eta=10^{-4}\) eV, the converged result agrees with the wave construction to \(2.5\times10^{-14}\) eV\(^{-1}\). The smallest \(\kappa\) among the modes with \(|\lambda|<1\), which govern \(\beta\), is \(4.75\times10^{-5}\). With a hopping scale of 1 eV, \(\log_2(23.03/\kappa)=18.9\), and the run took 19 steps. Ten halvings from \(10^{-3}\) eV raised the count from 16 to 26.

## The example as a device lead

The chain parameters describe, roughly, the lowest subband of a GaAs strip 100 Å (10 nm) wide: effective mass 0.07 electron masses, grid step \(a=5\) Å, and \(|t|=\hbar^2/(2ma^2)\). The electron speed is \(7.0\times10^5\) m/s. At \(\eta=10^{-6}\) eV, 25 steps represent \(1.7\times10^8\) Å, or 1.7 cm, of lead, and the intensity decays over \(va/(2\eta)\approx230\) µm. Real strips break the assumption of a ballistic lead long before that. A rough mobility of 5000 cm²/Vs gives a mean free path of 140 nm and a broadening \(\hbar/(2\tau)\approx1.7\times10^{-3}\) eV, if the mobility time \(\tau\) is taken as the lifetime. With that value for \(\eta\), 14 steps suffice. Nonparabolicity, for a rough gap of 1.4 eV, lowers the speed by about 11 %, which shifts the logarithm by only about \(-0.17\); the grid lowers it by 0.6 %. The 11 % counts only the confinement across the width; hard walls in the thickness direction as well raise it to about 13 % for 10 nm and 18 % for 5 nm. For a parabolic band and hard walls, the second subband starts about 0.16 eV above the first. With the Fermi level 0.1 eV above the bottom of the first subband, the occupation at the bottom of the second is then about 0.09 at 300 K. These two values are sensitive to the model: the same nonparabolicity lowers the spacing to about 0.14 eV and doubles the occupation to about 0.18, while walls only 0.3 eV high, with a parabolic band, bring the spacing down to about 0.10 eV and the occupation above one half. A thermal calculation should therefore include the second subband. Over \(\pm4k_BT\) about 0.1 eV, at \(\eta=10^{-6}\) eV, the count ranges from 10, just below the band edge, to 25.

## Computed values

```
mass 0.07 m_e, grid step 5.0 A, strip width 100.0 A
hopping size |t| = 2.17713 eV, band 0 to 8.7085 eV
energy E = 0.1 eV, threshold delta = 1e-10 eV
k = 0.21473 rad per site, v = 0.92782 eV per rad
hbar*velocity = 4.6391 eV A, speed = 7.048e+05 m/s
g at eta=0.05 eV: analytic -0.42528662-0.09551522j 1/eV
   standing-wave sum differs by 1.4e-17 1/eV
eta=1e-3 eV, 13 steps: effective hopping 1.358e-04 eV
   error of g 4.186e-09, estimate 4.196e-09 1/eV
in band: eta (eV), steps run, steps law, relative error of g
   1e-02   12   12  3.5e-16
   1e-03   15   15  6.1e-16
   1e-04   18   18  7.7e-15
   1e-05   22   22  8.4e-14
   1e-06   25   25  5.6e-14
   1e-07   28   28  9.7e-14
13 halvings of eta from 1e-3 eV: steps 15 to 28
band interior, E=0.1 eV: eta 1e-2 to 1.53e-07 eV, steps 12 to 28
band edge, E=0.0 eV: eta 1e-2 to 1.53e-07 eV, steps 9 to 17
gap, E=-0.1 eV: eta 1e-2 to 1.53e-07 eV, steps 7 to 7
scan of 300 energies, eta=1e-5 eV: counts as predicted at 300
   worst relative error 2.1e-10, worst error/roundoff estimate 1.85e-01
band centre, eta=2.177e-06 eV: relative error 3.7e-05, estimate 2.2e-04
   residual/error = 2.0000; after 2 Newton steps error 2.2e-16
eta=1e-3 eV, relative error 1e-10: plain iteration 10286 layers, decimation 14 steps
eta=1e-6 eV: g = -0.44877053-0.09787331j 1/eV, relative bias 1.078e-06, eta/v 1.078e-06
3-orbital lead: 4 steps vs 16 layers differ 7.2e-15 1/eV
   vs Bloch construction 2.5e-14 1/eV; slowest kappa 4.752e-05, steps 19
   10 halvings of eta from 1e-3 eV: steps 16 to 26
eta=1e-6 eV: 25 steps cover 1.678e+08 A = 1.678e+04 um
   intensity decay length 2.320e+06 A = 232.0 um
nonparabolicity 0.618 1/eV (gap 1.4 eV, rough): speed changes -10.7 %
grid dispersion: speed changes -0.58 %
second subband 0.1612 eV above first; occupation at its bottom, 300 K: 0.086
300 K, kT=0.02585 eV: E from -0.0034 to 0.2034 eV, steps 10 to 25
mobility 5000 cm2/Vs (rough): scattering time 1.99e-13 s, hbar/(2 tau) = 1.65e-03 eV
   mean free path 140 nm; steps at that broadening 14
```
